**Half-maximum width of a rectangular line under a Gaussian probe**

A line of width w, scanned by a Gaussian probe of standard deviation sigma and full width at half maximum F, gives a profile whose width W at half of its own peak tends to w for wide lines and to F for narrow ones. A is the signal of a wide line above its surroundings. The program computes the profile by quadrature of the convolution integral and asserts that it agrees with the error-function formula, that W exceeds both w and F and grows with w on a grid of linewidths, and that both limiting formulas hold. It also asserts that the profile area equals A times w, including when an exponential escape spread is added to the blur. For F = 4 nm, a 1 nm layer shows W = 4.06 nm, while an 8 nm layer shows 8.08 nm. An error of 1% in F changes the linewidth inferred for the 1 nm layer to 1.29 or 0.56 nm. In 400 simulated noisy scans of that layer the fitted W scatters by 0.12 nm, twice the excess W − F, while the area gives w = 1.00 nm with a scatter of 0.03 nm when A is known.

## Numerical verification

```python
"""
Result under test: a rectangular line of width w, scanned by a Gaussian probe
of standard deviation sigma, has a full width W at half of its own peak that
tends to w for wide lines but to the probe width F = 2 sqrt(2 ln 2) sigma for
narrow ones.  W exceeds both w and F.  The area of the profile keeps w.
Symbols: w linewidth, sigma probe standard deviation, F probe full width at
half maximum, W measured full width at half maximum, A signal of a wide line
above its surroundings (A = 1 here).  Lengths are in nm unless sigma = 1.
"""
import numpy as np
from scipy.constants import e as electron_charge
from scipy.integrate import quad
from scipy.optimize import brentq, curve_fit
from scipy.special import erf, erfc

NODES, WEIGHTS = np.polynomial.legendre.leggauss(100)
F_PER_SIGMA = 2 * np.sqrt(2 * np.log(2))
C_QUAD = 2 * np.log(2) / 3


def profile_direct(x, w, sigma):
    """Convolution integral over the line, by Gauss-Legendre quadrature."""
    t = 0.5 * w * NODES
    g = np.exp(-(x - t)**2 / (2 * sigma**2)) / (np.sqrt(2 * np.pi) * sigma)
    return 0.5 * w * np.sum(WEIGHTS * g)


def profile_erf(x, w, sigma):
    """Closed form of the same profile."""
    r = np.sqrt(2) * sigma
    return 0.5 * (erf((x + w / 2) / r) - erf((x - w / 2) / r))


def full_width(profile, background=0.0):
    """Width at half of the peak; background is a fraction of the peak."""
    peak = profile(0.0)
    level = peak * (0.5 * (1 + background) - background)
    return 2 * brentq(lambda x: profile(x) - level, 0.0, 100.0, xtol=1e-13)


def width(w, sigma):
    return full_width(lambda x: profile_direct(x, w, sigma))


# --- Closed form, and reduction of a round probe to one dimension
for w in (0.3, 1.0, 4.0, 9.0):
    for x in (0.0, 0.7, 2.5, 5.0):
        assert abs(profile_direct(x, w, 1.0) - profile_erf(x, w, 1.0)) < 1e-12
    # share of a round two-dimensional Gaussian inside a strip, ring by ring
    inner = quad(lambda r: r * np.exp(-r**2 / 2), 0, w / 2)[0]
    outer = quad(lambda r: r * np.exp(-r**2 / 2) * 2 / np.pi
                 * np.arcsin(min(1.0, w / (2 * r))), w / 2, w / 2 + 12,
                 limit=200)[0]
    assert abs(inner + outer - erf(w / (2 * np.sqrt(2)))) < 1e-7

# --- Normalised profile as a Gaussian times an average of cosh
for w, x in ((0.5, 1.2), (2.0, 1.5), (5.0, 2.0)):
    t = 0.5 * w * NODES
    weight = WEIGHTS * np.exp(-t**2 / 2)
    mean_cosh = np.sum(weight * np.cosh(x * t)) / np.sum(weight)
    ratio = profile_erf(x, w, 1.0) / profile_erf(0.0, w, 1.0)
    assert abs(ratio - np.exp(-x**2 / 2) * mean_cosh) < 1e-11

# --- Bounds and monotonic growth, sigma = 1
line_grid = np.linspace(0.05, 9.0, 120)
W_grid = np.array([width(w, 1.0) for w in line_grid])
assert np.all(W_grid > line_grid) and np.all(W_grid > F_PER_SIGMA)
assert np.all(np.diff(W_grid) > 0)
for w in (0.5, 2.0, 4.0):
    u = w / (2 * np.sqrt(2))
    edge = profile_direct(w / 2, w, 1.0) / profile_direct(0.0, w, 1.0)
    assert abs(edge - erf(2 * u) / (2 * erf(u))) < 1e-12 and edge > 0.5

# --- Narrow limit: the remainder must fall as the fourth power of w
def narrow_error(w):
    return width(w, 1.0)**2 - 8 * np.log(2) * (1 + w**2 / 12)


order_ratio = narrow_error(0.4) / narrow_error(0.2)
assert 15.0 < order_ratio < 17.0
quad_ratio = np.sqrt(width(0.1, 1.0)**2 - F_PER_SIGMA**2) / 0.1
assert abs(quad_ratio - np.sqrt(C_QUAD)) < 1e-3
peak_small = profile_direct(0.0, 0.05, 1.0)
assert abs(peak_small / (0.05 / np.sqrt(2 * np.pi)) - 1) < 1e-3

# --- Wide limit
for w in (6.0, 7.0):
    excess = np.sqrt(2 * np.pi) * erfc(w / (2 * np.sqrt(2)))
    assert abs((width(w, 1.0) - w) / excess - 1) < 1e-3
limit_10 = brentq(lambda w: width(w, 1.0) / w - 1.10, 1.0, 8.0)
limit_01 = brentq(lambda w: width(w, 1.0) / w - 1.01, 1.0, 8.0)

# --- Worked example
F = 4.0
sigma = F / F_PER_SIGMA
print(f"probe FWHM F = {F:.2f} nm, sigma = {sigma:.4f} nm")
print(f"W exceeds w by 10% at w/F = {limit_10 / F_PER_SIGMA:.3f}")
print(f"W exceeds w by 1% at w/F = {limit_01 / F_PER_SIGMA:.3f}")
print(f"narrow limit of sqrt(W^2-F^2)/w = {np.sqrt(C_QUAD):.4f}")
print("columns: w (nm), W (nm), W/w, peak/A, sqrt(W^2-F^2) (nm)")
for w in (0.5, 1.0, 2.0, 4.0, 8.0, 16.0):
    W = width(w, sigma)
    area = quad(lambda x: profile_direct(x, w, sigma), -30, 30,
                points=[-w / 2, w / 2], limit=200)[0]
    assert abs(area - w) < 1e-6
    print(f"{w:5.1f} {W:8.4f} {W / w:7.4f} "
          f"{profile_direct(0.0, w, sigma):7.4f} {np.sqrt(W**2 - F**2):8.4f}")

w0 = 1.0
W0 = width(w0, sigma)
print(f"w = 1 nm: variance-sum estimate of W = "
      f"{F_PER_SIGMA * np.sqrt(sigma**2 + w0**2 / 12):.4f} nm")
print(f"w = 1 nm: linear estimate of peak/A = "
      f"{w0 / (np.sqrt(2 * np.pi) * sigma):.4f}")
x_grid = np.linspace(-12, 12, 2401)
half_nm = profile_erf(x_grid, 0.5, sigma)
one_nm = profile_erf(x_grid, 1.0, sigma)
gap = np.max(np.abs(half_nm / half_nm.max() - one_nm / one_nm.max()))
print(f"0.5 and 1 nm: largest gap of normalised profiles = {gap:.4f}")
print(f"0.5 and 1 nm: ratio of peak heights = "
      f"{one_nm.max() / half_nm.max():.4f}")

# --- Inverting W for w with a wrong probe width
def inferred_line(W, assumed_F):
    s = assumed_F / F_PER_SIGMA
    return brentq(lambda w: width(w, s) - W, 1e-3, 8.0)


step = 1e-4
slope = (inferred_line(W0, F * (1 + step))
         - inferred_line(W0, F * (1 - step))) / (2 * step * w0)
slope_formula = -F**2 / (C_QUAD * w0**2)
assert abs(slope / slope_formula - 1) < 0.05   # formula is leading order in w
assert W0 < width(1e-3, 1.02 * sigma)          # 2% too large: no solution
print(f"w = 1 nm: (dw/w)/(dF/F) = {slope:.2f}, formula {slope_formula:.2f}")
print(f"inferred w, F taken 1% small = {inferred_line(W0, 0.99 * F):.3f} nm")
print(f"inferred w, F taken 1% large = {inferred_line(W0, 1.01 * F):.3f} nm")
print(f"F overestimate beyond which no w fits = {100 * (W0 / F - 1):.2f} %")

# --- Neglected effects for the 1 nm layer
decay = 1.0                                     # lateral escape decay, nm
v_nodes, v_weights = np.polynomial.legendre.leggauss(300)
v_nodes, v_weights = 20 * (v_nodes + 1), 20 * v_weights


def profile_escape(x, w):
    both = (profile_erf(x - decay * v_nodes, w, sigma)
            + profile_erf(x + decay * v_nodes, w, sigma))
    return np.sum(v_weights * np.exp(-v_nodes) * both) / 2


area = quad(lambda x: profile_escape(x, w0), -45, 45, points=[0],
            limit=200)[0]
assert abs(area - w0) < 1e-6                    # area survives any blur
W_escape = full_width(lambda x: profile_escape(x, w0))
W_escape_limit = full_width(lambda x: profile_escape(x, 1e-3))
assert W_escape > W_escape_limit > F
print(f"escape spread, decay {decay:.1f} nm: W = {W_escape:.3f} nm")
print(f"same spread, w -> 0: W = {W_escape_limit:.3f} nm")

share, sigma_back = 0.20, 15.0


def profile_back(x):
    return ((1 - share) * profile_erf(x, w0, sigma)
            + share * profile_erf(x, w0, sigma_back))


print(f"backscatter share {share:.2f}, sigma {sigma_back:.0f} nm: "
      f"W = {full_width(profile_back):.3f} nm")
rough = 0.5
print(f"roughness {rough:.1f} nm rms: "
      f"W = {width(w0, np.hypot(sigma, rough)):.3f} nm")
left = 0.05
W_left = full_width(lambda x: profile_erf(x, w0, sigma), left)
print(f"leftover background {100 * left:.0f}% of peak: W = {W_left:.3f} nm")

window, offset = 10.0, 0.01
w_offset = quad(lambda x: profile_erf(x, w0, sigma) + offset,
                -window, window)[0]
w_back = quad(profile_back, -window, window)[0]
print(f"area window = +-{window:.0f} nm, true w = {w0:.1f} nm")
print(f"w from area, baseline off by {offset:.2f} A = {w_offset:.3f} nm")
print(f"w from area, with backscatter tails = {w_back:.3f} nm")

# --- Counting noise: simulated scans, Gaussian plus offset fitted to each
current, dwell, rows, pixel = 10e-12, 1e-6, 500, 0.5
electrons = current * dwell * rows / electron_charge
yield_around, yield_layer = 0.6, 1.0
contrast = yield_layer - yield_around
pixels = np.arange(-15, 15 + pixel / 2, pixel)
clean = profile_erf(pixels, w0, sigma)


def gaussian_model(x, base, height, centre, s):
    return base + height * np.exp(-(x - centre)**2 / (2 * s**2))


start = [yield_around / contrast, clean.max(), 0.0, sigma]
clean_fit = curve_fit(gaussian_model, pixels, clean + start[0], p0=start)[0]
assert abs(F_PER_SIGMA * abs(clean_fit[3]) - W0) < 0.01
rng = np.random.default_rng(7)
W_fits, w_areas = [], []
for trial in range(400):
    counts = rng.poisson(electrons * (yield_around + contrast * clean))
    fit = curve_fit(gaussian_model, pixels, counts / (electrons * contrast),
                    p0=start, maxfev=5000)[0]
    W_fits.append(F_PER_SIGMA * abs(fit[3]))
    w_areas.append(fit[1] * abs(fit[3]) * np.sqrt(2 * np.pi))
W_fits, w_areas = np.array(W_fits), np.array(w_areas)
assert abs(W_fits.mean() - W0) < 0.08           # sampling error and fit bias
assert abs(w_areas.mean() - w0) < 0.04
assert W_fits.std() > W0 - F                    # noise hides the excess width
assert w_areas.std() < 0.2 * w0                 # area still measures w
print(f"beam {current * 1e12:.0f} pA, dwell {dwell * 1e6:.0f} us, "
      f"{rows} rows, pixel {pixel:.1f} nm")
print(f"yields: around {yield_around:.1f}, layer {yield_layer:.1f}")
print(f"beam electrons per pixel column = {electrons:.0f}")
print(f"simulated scans = {len(W_fits)}")
print(f"excess W - F without noise = {W0 - F:.4f} nm")
print(f"fitted W: mean {W_fits.mean():.3f}, scatter {W_fits.std():.3f} nm")
print(f"scans with W < F = {100 * np.mean(W_fits < F):.0f} %")
print(f"w from area: mean {w_areas.mean():.3f}, "
      f"scatter {w_areas.std():.3f} nm")
print("every check passed")
```

It prints:

```
probe FWHM F = 4.00 nm, sigma = 1.6986 nm
W exceeds w by 10% at w/F = 1.308
W exceeds w by 1% at w/F = 1.996
narrow limit of sqrt(W^2-F^2)/w = 0.6798
columns: w (nm), W (nm), W/w, peak/A, sqrt(W^2-F^2) (nm)
  0.5   4.0145  8.0289  0.1170   0.3405
  1.0   4.0581  4.0581  0.2315   0.6843
  2.0   4.2365  2.1182  0.4439   1.3956
  4.0   4.9975  1.2494  0.7610   2.9958
  8.0   8.0789  1.0099  0.9815   7.0192
 16.0  16.0000  1.0000  1.0000  15.4919
w = 1 nm: variance-sum estimate of W = 4.0574 nm
w = 1 nm: linear estimate of peak/A = 0.2349
0.5 and 1 nm: largest gap of normalised profiles = 0.0079
0.5 and 1 nm: ratio of peak heights = 1.9786
w = 1 nm: (dw/w)/(dF/F) = -33.71, formula -34.62
inferred w, F taken 1% small = 1.290 nm
inferred w, F taken 1% large = 0.562 nm
F overestimate beyond which no w fits = 1.45 %
escape spread, decay 1.0 nm: W = 4.911 nm
same spread, w -> 0: W = 4.858 nm
backscatter share 0.20, sigma 15 nm: W = 4.141 nm
roughness 0.5 nm rms: W = 4.225 nm
leftover background 5% of peak: W = 4.206 nm
area window = +-10 nm, true w = 1.0 nm
w from area, baseline off by 0.01 A = 1.200 nm
w from area, with backscatter tails = 0.899 nm
beam 10 pA, dwell 1 us, 500 rows, pixel 0.5 nm
yields: around 0.6, layer 1.0
beam electrons per pixel column = 31208
simulated scans = 400
excess W - F without noise = 0.0581 nm
fitted W: mean 4.059, scatter 0.116 nm
scans with W < F = 30 %
w from area: mean 1.002, scatter 0.029 nm
every check passed
```
